# Drain current of an undoped double-gate silicon fin near threshold

## Problem

An n-channel FinFET has an undoped silicon fin of thickness $t$ with a gate on each of its two side walls. Both gates are at the voltage $V_g$ relative to the source. The drain is at $V_{ds}$.

**Given**

- fin thickness $t$ = 10 nm, fin height $W$ = 40 nm, channel length $L$ = 1000 nm
- $V_g$ = 0.45 V, $V_{ds}$ = 0.05 V, $T$ = 300 K
- static dielectric constant of silicon 11.7 (compiled value, Ioffe Institute, same temperature), so that $\varepsilon_s$ = 1.036 × 10⁻¹⁰ F/m

**Assumed parameters of the model**

- gate oxide on each side wall: thickness $t_{ox}$ = 1 nm, dielectric constant 3.9, so that $\varepsilon_{ox}$ = 3.453 × 10⁻¹¹ F/m
- intrinsic density $n_i$ = 10¹⁰ cm⁻³
- electron mobility $\mu$ = 300 cm²/(V s), the same everywhere in the channel

**Premises**

- The coordinate $x$ runs across the fin from $-t/2$ to $t/2$, and $y$ runs from source to drain. The field along $y$ is left out of Poisson's equation.
- Electrons are the only charge in the fin. They obey classical Boltzmann statistics, $n=n_i e^{q(\psi-V)/kT}$, with $q>0$ the elementary charge.
- The electron quasi-Fermi potential $V$ depends on $y$ alone. It is 0 at the source end and $V_{ds}$ at the drain end.
- The oxides and their interfaces hold no charge. The gate work function is assumed to be such that the voltage across each oxide is $V_g-\psi_s$, where $\psi_s=\psi(\pm t/2)$.
- The current is steady, without generation or recombination, and the top and bottom of the fin add no charge.

**Tasks**

(a) Derive the drain current in terms of a parameter $\beta$ taken at the source and drain ends.

(b) Calculate the current.

(c) Derive the limit of small $\beta$ and compare its current with that of (b).

## Solution

### (a) Derivation

**Potential across the fin.** Let $u=q(\psi-V)/kT$ and $\lambda^2=\varepsilon_s kT/(q^2n_i)$. Poisson's equation becomes

$$\frac{d^2u}{dx^2}=\frac{e^{u}}{\lambda^2}.$$

By symmetry $du/dx=0$ at $x=0$, where $u=u_0$. Multiplying by $du/dx$ and integrating gives

$$\left(\frac{du}{dx}\right)^2=\frac{2}{\lambda^2}\left(e^{u}-e^{u_0}\right).$$

Substitute $u=u_0-2\ln\cos\theta$, with $\theta=0$ at $x=0$. The left side is $4\tan^2\theta\,(d\theta/dx)^2$ and the right side is $2e^{u_0}\tan^2\theta/\lambda^2$. Hence $d\theta/dx$ is constant, and $\theta=2\beta x/t$ with

$$\beta=\frac{t\,e^{u_0/2}}{2\sqrt2\,\lambda},\qquad 0<\beta<\frac{\pi}{2}.$$

Eliminating $u_0$ gives

$$\psi(x)=V+\frac{2kT}{q}\ln\!\left[\frac{2\sqrt2\,\lambda}{t}\,\frac{\beta}{\cos(2\beta x/t)}\right].$$

**Charge.** The surface field has the magnitude $(4kT/qt)\,\beta\tan\beta$. Gauss's law for both side walls gives the magnitude of the electron charge per area of the $W\times L$ plane:

$$Q=2\varepsilon_s\left.\frac{d\psi}{dx}\right|_{t/2}=\frac{4\varepsilon_s}{t}\,\frac{2kT}{q}\,\beta\tan\beta .$$

**Gate condition.** At each side wall $\varepsilon_{ox}(V_g-\psi_s)/t_{ox}=Q/2$. With $r=\varepsilon_s t_{ox}/(\varepsilon_{ox}t)$ this becomes

$$f(\beta)\equiv\ln\beta-\ln\cos\beta+2r\beta\tan\beta=\frac{q(V_g-V)}{2kT}-\ln\frac{2\sqrt2\,\lambda}{t}.$$

Each term of $f$ increases with $\beta$, and $f$ runs from $-\infty$ to $+\infty$ on the interval $0<\beta<\pi/2$. Each $V$ therefore fixes one $\beta$.

**Current.** Drift and diffusion together give $I_d=\mu W Q\,dV/dy$, counted positive when it enters at the drain. Since $I_d$ does not depend on $y$,

$$I_d=\mu\frac{W}{L}\int_0^{V_{ds}}Q\,dV .$$

At fixed $V_g$ the gate condition gives $dV=-(2kT/q)\,f'(\beta)\,d\beta$. Let $\beta_s$ and $\beta_d$ be the solutions for $V=0$ and $V=V_{ds}$. Then

$$I_d=\mu\frac{W}{L}\frac{4\varepsilon_s}{t}\left(\frac{2kT}{q}\right)^2\int_{\beta_d}^{\beta_s}\beta\tan\beta\,f'(\beta)\,d\beta .$$

The integrand is

$$\beta\tan\beta\,f'(\beta)=\tan\beta+\beta\tan^2\beta+2r\,\beta\tan\beta\,\frac{d(\beta\tan\beta)}{d\beta}.$$

Because $d(\beta\tan\beta)/d\beta=\tan\beta+\beta\tan^2\beta+\beta$, the first two terms are the derivative of $\beta\tan\beta-\beta^2/2$. The last term is the derivative of $r\beta^2\tan^2\beta$. The result is

$$\boxed{I_d=\mu\frac{W}{L}\frac{4\varepsilon_s}{t}\left(\frac{2kT}{q}\right)^2\left[g(\beta_s)-g(\beta_d)\right]},$$

$$g(\beta)=\beta\tan\beta-\frac{\beta^2}{2}+r\beta^2\tan^2\beta .$$

The electrons were not collapsed into a charge sheet, and the bias range was not divided. Under the stated premises one continuous expression therefore covers all regions of operation.

### (b) Numerical value

The constants are

- $2kT/q$ = 0.05170 V
- $\lambda$ = 4.088 × 10⁴ nm
- $\ln(2\sqrt2\,\lambda/t)$ = 9.356
- $r$ = 0.300

At the source end the right side of the gate condition is −0.6523, and at the drain end it is −1.619. Numerical solution of $f(\beta)$ equal to these values gives

- source: $\beta_s$ = 0.4235, $g(\beta_s)$ = 0.1121
- drain: $\beta_d$ = 0.1902, $g(\beta_d)$ = 0.01894

The electron density per area at the source end is $Q/q$ = 2.55 × 10¹¹ cm⁻².

The prefactor has the unit (m²/(V s)) · (F/m²) · V² = F V/s = A. Its value is

$\mu(W/L)(4\varepsilon_s/t)(2kT/q)^2$ = 1.329 × 10⁻⁷ A.

Multiplication by $g(\beta_s)-g(\beta_d)$ = 0.09320 gives

**$I_d$ = 1.24 × 10⁻⁸ A** for the model fin.

### (c) Limit of small $\beta$

For $\beta\to0$, $g\to\beta^2/2$ and $f\to\ln\beta$. The gate condition then gives

$$\beta^2=\frac{t^2}{8\lambda^2}\,e^{q(V_g-V)/kT}.$$

Inserting this into the current and using $\lambda^2=\varepsilon_s kT/(q^2n_i)$ gives the subthreshold law

$$I_{sub}=\mu\frac{W}{L}\,kT\,n_i t\,e^{qV_g/kT}\left(1-e^{-qV_{ds}/kT}\right).$$

The unit is (m²/(V s)) · J · m⁻² = J/(V s) = A. With the data above, $I_{sub}$ = 1.54 × 10⁻⁸ A, which exceeds the current of (b) by 25 %.

The exponential law thus overestimates the current at this gate voltage. In this sense the bias lies near threshold: the transistor has begun to leave the subthreshold region, and the full function $g(\beta)$ is needed.